# Unfolding supercell states of a disordered alloy chain into primitive-cell weights: a program that tests the result

```python
"""
Result under test: unfolding of supercell eigenstates of a disordered chain.
A supercell of N primitive cells (length a) obeys psi(l+N) = exp(i*twist) psi(l).
The weight of eigenstate J at theta_m = k_m a = (twist + 2 pi m)/N is
    W_J(k_m) = sum_orbital | N^(-1/2) sum_l exp(-i theta_m l) C_J(l, orbital) |^2.
Claims: the weights of each state sum to 1, those at each k sum to 2 (two
orbitals per cell), and in the ordered limit they restore the sharp bands.
Each cell has a cation s orbital (energy depends on species A or B) and an anion
p orbital; hopping is +t inside the cell and -t to the anion of the cell before.
Energies in eV, lengths in nm. Model parameters are round, rough values in the
regime of an aluminium gallium nitride alloy.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

A_CELL = 0.26        # primitive length, nm
E_A = 3.4            # cation A level above the anion level, eV
STEP = 1.8           # cation B level minus cation A level, eV
HOP = 3.1            # s-p hopping, eV
X = 0.25             # fraction of B
HB2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18     # hbar^2/m_e in eV nm^2
E_MEAN = E_A + X * STEP
VARIANCE = X * (1 - X) * STEP**2


def hamiltonian(cation, anion, hop, twist=0.0):
    n = len(cation)
    h = np.zeros((2 * n, 2 * n), dtype=complex if twist else float)
    s = 2 * np.arange(n)
    p = s + 1
    before = np.roll(p, 1)
    phase = np.ones(n, dtype=h.dtype)
    if twist:
        phase[0] = np.exp(-1j * twist)
    h[s, s], h[p, p] = cation, anion
    h[s, p] = hop
    h[p, s] = hop
    h[s, before] = -hop * phase
    h[before, s] = -hop * phase.conj()
    return h


def orbital_weights(vectors, twist=0.0):
    """Array [m, orbital, state] of weights from a discrete Fourier transform."""
    n = vectors.shape[0] // 2
    shift = np.exp(-1j * twist * np.arange(n) / n)
    c = vectors.reshape(n, 2, -1) * shift[:, None, None]
    return np.abs(np.fft.fft(c, axis=0))**2 / n


def conduction(theta, cation=E_MEAN, anion=0.0, hop=HOP):
    half = (cation - anion) / 2
    root = np.sqrt(half**2 + 4 * hop**2 * np.sin(theta / 2)**2)
    return (cation + anion) / 2 + root


def block(theta, cation=E_MEAN):
    v = HOP * (1 - np.exp(-1j * theta))
    return np.array([[cation, v], [np.conj(v), 0.0]])


# ---------- weights against the translation projector, sum rules, moments
n, twist = 24, 2.0
rng = np.random.default_rng(3)
is_b = np.zeros(n)
is_b[rng.choice(n, 6, replace=False)] = 1
cation = E_A + STEP * is_b
theta = (twist + 2 * np.pi * np.arange(n)) / n
h = hamiltonian(cation, np.zeros(n), np.full(n, HOP), twist)
energy, vec = np.linalg.eigh(h)
w = orbital_weights(vec, twist).sum(axis=1)

shift_cells = np.zeros((n, n), dtype=complex)
shift_cells[np.arange(n - 1), np.arange(1, n)] = 1
shift_cells[n - 1, 0] = np.exp(1j * twist)
translation = np.kron(shift_cells, np.eye(2))
powers = [np.eye(2 * n, dtype=complex)]
for _ in range(n - 1):
    powers.append(powers[-1] @ translation)
w_projector = np.empty_like(w)
for m in range(n):
    proj = sum(np.exp(-1j * theta[m] * j) * powers[j] for j in range(n)) / n
    w_projector[m] = np.einsum('ij,ij->j', vec.conj(), proj @ vec).real
projector_error = np.abs(w - w_projector).max()
assert projector_error < 1e-10
state_sum_error = np.abs(w.sum(axis=0) - 1).max()
k_sum_error = np.abs(w.sum(axis=1) - 2).max()
assert state_sum_error < 1e-11 and k_sum_error < 1e-11

trace1 = np.array([np.trace(block(q)).real for q in theta])
trace2 = np.array([np.trace(block(q) @ block(q)).real for q in theta])
moment1_error = np.abs(w @ energy - trace1).max()
moment2_error = np.abs(w @ energy**2 - trace2 - VARIANCE).max()
assert moment1_error < 1e-9 and moment2_error < 1e-9

# ---------- spectral function against the resolvent
eta, resolvent_error = 0.1, 0.0
for e_test in (3.7, 5.0, 7.2):
    green = np.linalg.inv((e_test + 1j * eta) * np.eye(2 * n) - h)
    for m in (0, 5, 13):
        wave = np.exp(1j * theta[m] * np.arange(n)) / np.sqrt(n)
        direct = 0.0
        for orb in range(2):
            ket = np.zeros(2 * n, dtype=complex)
            ket[orb::2] = wave
            direct -= (ket.conj() @ green @ ket).imag / np.pi
        lorentz = eta / np.pi / ((e_test - energy)**2 + eta**2)
        resolvent_error = max(resolvent_error, abs(direct - w[m] @ lorentz))
assert resolvent_error < 1e-10

# ---------- ordered limit: generic twist, wrong Fourier grid, zero twist
flat = np.full(n, E_MEAN)
e0, v0 = np.linalg.eigh(hamiltonian(flat, np.zeros(n), np.full(n, HOP), twist))
w0 = orbital_weights(v0, twist).sum(axis=1)
home = w0.argmax(axis=0)
ordered_min = w0.max(axis=0).min()
upper = conduction(theta[home])
band_error = np.minimum(np.abs(e0 - upper), np.abs(e0 - (E_MEAN - upper))).max()
assert ordered_min > 1 - 1e-10 and band_error < 1e-10

w_wrong = orbital_weights(v0, 0.0).sum(axis=1)
wrong_sum_error = np.abs(w_wrong.sum(axis=0) - 1).max()
wrong_max = w_wrong.max()
wrong_expected = (np.sin(twist / 2) / (n * np.sin(twist / 2 / n)))**2
assert wrong_sum_error < 1e-11 and abs(wrong_max - wrong_expected) < 1e-9

ez, vz = np.linalg.eigh(hamiltonian(flat, np.zeros(n), np.full(n, HOP)))
wz = orbital_weights(vz).sum(axis=1)
grid = 2 * np.pi * np.arange(n) / n
pair_max = wz[3].max()
level_sum = [wz[m, np.abs(ez - conduction(grid[m])) < 1e-7].sum() for m in range(n)]
assert abs(pair_max - 0.5) < 1e-8
assert np.abs(np.array(level_sum) - 1).max() < 1e-9

# ---------- weak disorder: lost weight against second-order perturbation theory
delta = STEP * (is_b - X)


def disordered_weights(strength):
    hs = hamiltonian(E_MEAN + strength * delta, np.zeros(n), np.full(n, HOP), twist)
    return orbital_weights(np.linalg.eigh(hs)[1], twist).sum(axis=1)


m_home, small = 5, 1e-3
lost = 1 - disordered_weights(small)[m_home, n:].max()
e_home, u_home = np.linalg.eigh(block(theta[m_home]))
lost_theory = 0.0
for m in range(n):
    if m != m_home:
        e_other, u_other = np.linalg.eigh(block(theta[m]))
        fourier = np.mean(delta * np.exp(-2j * np.pi * (m - m_home) * np.arange(n) / n))
        element = small * u_other[0].conj() * u_home[0, 1] * fourier
        lost_theory += np.sum(np.abs(element)**2 / (e_home[1] - e_other)**2)
assert abs(lost / lost_theory - 1) < 0.01
strengths = (1.0, 0.1, 0.01, 0.001)
mean_lost = [np.mean(1 - disordered_weights(s)[:, n:].max(axis=0)) for s in strengths]

# ---------- effective mass from the curvature of the ordered band
step_q = 1e-3
curvature = (conduction(step_q) - 2 * conduction(0.0) + conduction(-step_q)) / step_q**2
mass_numeric = HB2 / (curvature * A_CELL**2)
mass = HB2 * E_MEAN / (2 * HOP**2 * A_CELL**2)
assert abs(mass_numeric / mass - 1) < 1e-4


# ---------- ensembles of long supercells
def quartiles(e, weight):
    order = np.argsort(e)
    e, weight = e[order], weight[order]
    cumulative = (np.cumsum(weight) - weight / 2) / weight.sum()
    return np.interp([0.25, 0.5, 0.75], cumulative, e)


def ensemble(cells, count, strength=1.0, anion_step=0.0, hop_gain=0.0):
    gen = np.random.default_rng(7)
    k_index = np.arange(cells // 5, 3 * cells // 10 + 1)
    centre = conduction(2 * np.pi * k_index / cells, E_MEAN, X * anion_step,
                        HOP * (1 + X * hop_gain))
    edge_e, edge_w, val_e, val_w, mid_e, mid_w = [], [], [], [], [], []
    lowest, highest, sum_error, sharp = np.inf, -np.inf, 0.0, 1.0
    for _ in range(count):
        b = (gen.random(cells) < X).astype(float)
        hh = hamiltonian(E_MEAN + strength * STEP * (b - X), anion_step * b,
                         HOP * (1 + hop_gain * b))
        e, v = np.linalg.eigh(hh)
        wt = orbital_weights(v).sum(axis=1)
        sum_error = max(sum_error, np.abs(wt.sum(axis=0) - 1).max())
        lowest, highest = min(lowest, e[cells]), max(highest, e[cells - 1])
        sharp = min(sharp, wt[0, cells - 1])
        edge_e.append(e[cells:])
        edge_w.append(wt[0, cells:])
        val_e.append(e[:cells])
        val_w.append(wt[0, :cells])
        mid_e.append((e[None, cells:] - centre[:, None]).ravel())
        mid_w.append(wt[k_index, cells:].ravel())
    cat = np.concatenate
    q_edge = quartiles(cat(edge_e), cat(edge_w))
    q_val = quartiles(cat(val_e), cat(val_w))
    q_mid = quartiles(cat(mid_e), cat(mid_w))
    return dict(edge=q_edge[1], edge_width=q_edge[2] - q_edge[0],
                val_width=q_val[2] - q_val[0], mid_width=q_mid[2] - q_mid[0],
                lowest=lowest, highest=highest, sum_error=sum_error, sharp=sharp)


main = ensemble(200, 40)
short = ensemble(100, 80)
weaker = ensemble(200, 40, strength=0.7)
assert main['sum_error'] < 1e-10
assert main['lowest'] > E_A - 1e-9 and main['highest'] < 1e-9
assert main['sharp'] > 1 - 1e-8
assert abs(short['mid_width'] / main['mid_width'] - 1) < 0.15   # sampling noise

q_mid = np.linspace(0.4 * np.pi, 0.6 * np.pi, 41)
root = conduction(q_mid) - E_MEAN / 2
cation_share = 0.5 * (1 + E_MEAN / 2 / root)
slope = HOP**2 * np.sin(q_mid) / root
golden = np.mean(2 * VARIANCE * cation_share**2 / slope)
# higher orders in the disorder, band ends and sampling: tens of percent at most
assert abs(main['mid_width'] / golden - 1) < 0.20
assert abs(weaker['mid_width'] / (0.49 * golden) - 1) < 0.20
free_path = np.mean(slope) / golden * A_CELL

# ---------- sizes of neglected effects
with_offset = ensemble(200, 40, anion_step=-0.7)
with_hop = ensemble(200, 40, hop_gain=0.05)
T_USE, SHRINK, VOLUME = 450.0, 0.5e-3, 0.0225    # K, eV/K, nm^3 per cation
kt = sc.k * T_USE / sc.e
two_m = 2 * mass / HB2
dos3 = two_m**1.5 * np.sqrt(kt) / (4 * np.pi**2)  # per spin, per eV nm^3
radius = 20.3
axis = np.arange(-21, 22)
nx, ny, nz = np.meshgrid(axis, axis, axis)
points = np.count_nonzero(nx**2 + ny**2 + nz**2 < radius**2)
box = 2 * np.pi * radius / np.sqrt(two_m * kt)
assert abs(points / box**3 / (2 / 3 * kt * dos3) - 1) < 0.02
width3 = 2 * np.pi * VARIANCE * VOLUME * dos3
width1 = 2 * VARIANCE * A_CELL / (2 * np.sqrt(kt / two_m))
FIELD = 0.3                                      # V/nm, equal to 3 MV/cm
decay = lambda e: 2 * np.arcsinh(np.sqrt(max(E_MEAN**2 / 4 - e**2, 0)) / (2 * HOP))
exponent = 2 * quad(decay, -E_MEAN / 2, E_MEAN / 2)[0] / (FIELD * A_CELL)
continuum = np.pi * np.sqrt(mass / HB2) * E_MEAN**1.5 / (2 * np.sqrt(2) * FIELD)
assert abs(exponent / continuum - 1) < 0.05

# ---------- eight-cell table
pattern = np.array([0, 0, 1, 0, 0, 0, 1, 0])
e8, v8 = np.linalg.eigh(hamiltonian(E_A + STEP * pattern, np.zeros(8), np.full(8, HOP)))
w8 = orbital_weights(v8).sum(axis=1)[:, 8]
assert abs(w8.sum() - 1) < 1e-12

print(f"cell length {A_CELL} nm, hopping {HOP} eV, B fraction {X}")
print(f"cation levels A {E_A:.2f}, B {E_A + STEP:.2f}, mean {E_MEAN:.2f} eV; anion 0 eV")
print(f"effective mass of mean crystal: {mass:.3f} m_e")
print(f"rms cation disorder: {np.sqrt(VARIANCE):.4f} eV")
print("8-cell pattern (1 = B):", "".join(map(str, pattern)))
print(f"its lowest conduction state: {e8[8]:.4f} eV; weights:")
for m in range(8):
    print(f"  m={m}  k={2 * np.pi * m / 8 / A_CELL:7.3f} 1/nm  W={w8[m]:.5f}")
print(f"  sum of weights: {w8.sum():.10f}")
print(f"24 cells, twist {twist} rad, {int(is_b.sum())} B cells:")
print(f"  Fourier minus projector, max: {projector_error:.1e}")
print(f"  state-sum error {state_sum_error:.1e}, k-sum error {k_sum_error:.1e}")
print(f"  moment errors: {moment1_error:.1e} eV, {moment2_error:.1e} eV^2")
print(f"  resolvent error: {resolvent_error:.1e} 1/eV")
print(f"ordered: smallest top weight {ordered_min:.10f}")
print(f"ordered: largest band-energy error {band_error:.1e} eV")
print(f"wrong grid: sum error {wrong_sum_error:.1e}, top weight {wrong_max:.4f}")
print(f"zero twist: top weight at m=3 {pair_max:.4f}, level sum {level_sum[3]:.6f}")
print(f"lost weight, strength {small}: {lost:.4e}, theory {lost_theory:.4e}")
for s, value in zip(strengths, mean_lost):
    print(f"  strength {s:5.3f}: mean lost weight {value:.3e}")
print("ensembles (width = interquartile range):")
for label, r in (("200 cells x 40", main), ("100 cells x 80", short)):
    print(f"  {label}: k=0 median {r['edge']:.3f}, width {r['edge_width']:.3f} eV")
    print(f"    mid-band width {r['mid_width']:.3f} eV")
print(f"  mid-band shift, 100 to 200 cells: {main['mid_width'] - short['mid_width']:+.4f} eV")
print(f"  golden-rule mid-band width: {golden:.3f} eV")
print(f"  disorder x 0.7: width {weaker['mid_width']:.3f}, rule {0.49 * golden:.3f} eV")
print(f"  mid-band decay length hbar v/width: {free_path:.2f} nm")
print(f"  lowest conduction state found: {main['lowest']:.3f} eV")
print(f"  least weight of top valence state at k=0: {main['sharp']:.8f}")
print("neglected effects:")
print(f"  anion offset -0.7 eV: k=0 valence width {with_offset['val_width']:.3f} eV")
print(f"    k=0 conduction median shift {with_offset['edge'] - main['edge']:+.3f} eV")
print(f"  B hopping +5%: k=0 median shift {with_hop['edge'] - main['edge']:+.3f} eV")
print(f"    mid-band width shift {with_hop['mid_width'] - main['mid_width']:+.3f} eV")
print(f"  kT at {T_USE:.0f} K: {kt:.4f} eV")
print(f"  gap shrinkage 300 to {T_USE:.0f} K at {SHRINK * 1e3} meV/K: {SHRINK * (T_USE - 300):.3f} eV")
print(f"  golden rule at kT above edge: 3D {width3:.4f} eV, 1D {width1:.2f} eV")
print(f"    3D volume per cation: {VOLUME} nm^3")
print(f"  drop per cell at {FIELD * 10:.0f} MV/cm: {FIELD * A_CELL:.3f} eV")
print(f"  interband tunnelling exponent there: {exponent:.1f}")
print("PASS")
```

Output:

```
cell length 0.26 nm, hopping 3.1 eV, B fraction 0.25
cation levels A 3.40, B 5.20, mean 3.85 eV; anion 0 eV
effective mass of mean crystal: 0.226 m_e
rms cation disorder: 0.7794 eV
8-cell pattern (1 = B): 00100010
its lowest conduction state: 3.7642 eV; weights:
  m=0  k=  0.000 1/nm  W=0.96816
  m=1  k=  3.021 1/nm  W=0.00000
  m=2  k=  6.042 1/nm  W=0.01346
  m=3  k=  9.062 1/nm  W=0.00000
  m=4  k= 12.083 1/nm  W=0.00492
  m=5  k= 15.104 1/nm  W=0.00000
  m=6  k= 18.125 1/nm  W=0.01346
  m=7  k= 21.145 1/nm  W=0.00000
  sum of weights: 1.0000000000
24 cells, twist 2.0 rad, 6 B cells:
  Fourier minus projector, max: 3.1e-15
  state-sum error 1.6e-15, k-sum error 1.3e-15
  moment errors: 6.2e-15 eV, 5.5e-14 eV^2
  resolvent error: 2.9e-15 1/eV
ordered: smallest top weight 1.0000000000
ordered: largest band-energy error 3.6e-15 eV
wrong grid: sum error 1.0e-15, top weight 0.7085
zero twist: top weight at m=3 0.5000, level sum 1.000000
lost weight, strength 0.001: 4.5660e-07, theory 4.5681e-07
  strength 1.000: mean lost weight 5.665e-01
  strength 0.100: mean lost weight 4.578e-02
  strength 0.010: mean lost weight 6.236e-04
  strength 0.001: mean lost weight 6.103e-06
ensembles (width = interquartile range):
  200 cells x 40: k=0 median 3.676, width 0.316 eV
    mid-band width 0.291 eV
  100 cells x 80: k=0 median 3.681, width 0.315 eV
    mid-band width 0.294 eV
  mid-band shift, 100 to 200 cells: -0.0038 eV
  golden-rule mid-band width: 0.303 eV
  disorder x 0.7: width 0.144, rule 0.148 eV
  mid-band decay length hbar v/width: 1.71 nm
  lowest conduction state found: 3.434 eV
  least weight of top valence state at k=0: 1.00000000
neglected effects:
  anion offset -0.7 eV: k=0 valence width 0.101 eV
    k=0 conduction median shift -0.004 eV
  B hopping +5%: k=0 median shift -0.015 eV
    mid-band width shift +0.056 eV
  kT at 450 K: 0.0388 eV
  gap shrinkage 300 to 450 K at 0.5 meV/K: 0.075 eV
  golden rule at kT above edge: 3D 0.0062 eV, 1D 1.95 eV
    3D volume per cation: 0.0225 nm^3
  drop per cell at 3 MV/cm: 0.078 eV
  interband tunnelling exponent there: 47.6
PASS
```
